# Oxygen Pressure and the Formation Energy of an Oxygen Vacancy: a numerical check

```python
# Result under test: at fixed temperature T, lowering the O2 partial pressure
# from p1 to p2 changes the formation energy of an oxygen vacancy by
#     (k T / 2) ln(p2 / p1)
# for a fixed charge state and a fixed Fermi level (ideal gas, dilute vacancies).
# k: Boltzmann constant, mu: chemical potential, B: second virial coefficient.
# Box-level sums use atomic units; all other energies are in eV, lengths in angstrom.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] / const.angstrom
k_ev = const.k / const.e
temperature = 1000.0
kT = k_ev * temperature
p1, p2 = 1.0e-6, 1.0e-18                  # eV per cubic angstrom
delta_mu = 0.5 * kT * np.log(p2 / p1)     # derived formula
per_decade = 0.5 * kT * np.log(10.0)

# Test 1: chemical potential and pressure from explicit particle-in-a-box levels
mass = 32.0 * const.atomic_mass / const.m_e
kT_au = kT / HARTREE


def box_sums(length):
    """One-dimensional partition sum and mean energy, atomic units."""
    a = np.pi**2 / (2.0 * mass * length**2 * kT_au)
    n_max = int(np.sqrt(40.0 / a)) + 1
    total, energy = 0.0, 0.0
    for start in range(1, n_max + 1, 1000000):
        n = np.arange(start, min(start + 1000000, n_max + 1), dtype=float)
        x = a * n * n
        w = np.exp(-x)
        total += w.sum()
        energy += np.dot(x, w)
    return total, kT_au * energy / total


def gas_from_levels(pressure, molecules):
    """mu of the molecule (eV) and pressure (eV/A^3) from the level sums."""
    volume = molecules * kT / pressure
    length = volume ** (1.0 / 3.0) / BOHR
    total, mean_energy = box_sums(length)
    mu = -kT * (3.0 * np.log(total) - np.log(molecules))
    # each level scales as V^(-2/3), so pressure = (2/3) * energy / volume
    p_levels = 2.0 * molecules * mean_energy * HARTREE / volume
    return mu, p_levels


mu_high, p_high = gas_from_levels(p1, 1000)
mu_low, p_low = gas_from_levels(p2, 1)
delta_levels = 0.5 * (mu_low - mu_high)
# the finite box shifts these values by about wavelength / box length
assert abs(p_high / p1 - 1.0) < 1e-3
assert abs(p_low / p2 - 1.0) < 1e-3
assert abs(delta_levels - delta_mu) < 5e-5

# Test 2: closed system of lattice and gas; vacancies form in pairs with O2
sites, molecules0 = 1.0e8, 1.0e9
released = np.arange(0, 150001, dtype=float)


def mean_vacancies(volume_factor):
    """Average vacancy number from the sum over 0 to 150000 released molecules."""
    vac = 2.0 * released
    log_pair = np.log(2.0e-5**2 * molecules0 * volume_factor)
    log_w = (gammaln(sites + 1) - gammaln(vac + 1) - gammaln(sites - vac + 1)
             + released * log_pair - gammaln(molecules0 + released + 1))
    w = np.exp(log_w - log_w.max())
    return np.dot(vac, w) / w.sum()


# same gas in a volume 10^4 times larger: four decades lower pressure
c_a = mean_vacancies(1.0) / sites
c_b = mean_vacancies(1.0e4) / sites
ratio_four = (c_b / (1.0 - c_b)) / (c_a / (1.0 - c_a))
energy_four = -kT * np.log(ratio_four)
assert abs(ratio_four / 100.0 - 1.0) < 1e-3
assert abs(energy_four + 4.0 * per_decade) < 1e-4

# Test 3: non-ideal gas, integral of molecular volume over pressure
B = 100.0


def volume_times_pressure(log_p):
    p = np.exp(log_p)
    return 0.5 * (kT + np.sqrt(kT**2 + 4.0 * p * B * kT))


integral = quad(volume_times_pressure, np.log(p2), np.log(p1),
                epsabs=1e-11, epsrel=1e-11, limit=300)[0]
virial_extra = 0.5 * integral + delta_mu
assert abs(virial_extra - 0.5 * B * (p1 - p2)) < 1e-6

# Test 4: doubly charged vacancies with a self-consistent Fermi level
gap, band_density, site_density, e_charged = 6.0, 1.0e-4, 0.05, -6.0


def fermi_level(shift):
    def log_balance(ef):
        electrons = band_density * np.exp(-(gap - ef) / kT)
        holes = band_density * np.exp(-ef / kT)
        vac = site_density * np.exp(-(e_charged + shift + 2.0 * ef) / kT)
        return np.log(holes + 2.0 * vac) - np.log(electrons)
    return brentq(log_balance, 0.0, gap, xtol=1e-13)


ef1, ef2 = fermi_level(0.0), fermi_level(delta_mu)
charged1 = e_charged + 2.0 * ef1
charged2 = e_charged + delta_mu + 2.0 * ef2
assert abs((charged2 - charged1) - delta_mu / 3.0) < 1e-6

# Worked example: neutral vacancy in a model oxide
neutral1 = 4.0
neutral2 = neutral1 + delta_mu
fraction1, fraction2 = np.exp(-neutral1 / kT), np.exp(-neutral2 / kT)
atmosphere = const.atm * const.angstrom**3 / const.e

print(f"temperature: {temperature:.0f} K")
print(f"Boltzmann constant: {k_ev:.6e} eV/K")
print(f"kT: {kT:.6f} eV")
print(f"starting O2 pressure: {p1:.1e} eV/A^3")
print(f"final O2 pressure: {p2:.1e} eV/A^3")
print(f"starting pressure / standard atmosphere: {p1 / atmosphere:.2f}")
print(f"ln(p2/p1): {np.log(p2 / p1):.4f}")
print(f"change of O2 chemical potential: {2 * delta_mu:.4f} eV")
print(f"change of vacancy formation energy: {delta_mu:.4f} eV")
print(f"same change in atomic units: {delta_mu / HARTREE:.5f} hartree")
print(f"lowering per decade of pressure: {per_decade:.4f} eV")
print(f"change from explicit box levels: {delta_levels:.4f} eV")
print(f"closed system, four decades, vacancy odds ratio: {ratio_four:.3f}")
print(f"closed system, four decades, energy change: {energy_four:.4f} eV")
print(f"model second virial coefficient: {B:.0f} A^3")
print(f"virial addition to the lowering: {virial_extra:.1e} eV")
print(f"neutral vacancy energy at start: {neutral1:.2f} eV")
print(f"neutral vacancy energy at end: {neutral2:.4f} eV")
print(f"neutral vacancy site fraction at start: {fraction1:.3e}")
print(f"neutral vacancy site fraction at end: {fraction2:.3e}")
print(f"ratio of site fractions: {fraction2 / fraction1:.4e}")
print(f"model band gap: {gap:.1f} eV")
print(f"model band-edge density, each band: {band_density:.1e} A^-3")
print(f"model oxygen site density: {site_density:.2f} A^-3")
print(f"2+ vacancy energy, Fermi level at valence edge: {e_charged:.1f} eV")
print(f"self-consistent Fermi level at start: {ef1:.4f} eV")
print(f"self-consistent Fermi level at end: {ef2:.4f} eV")
print(f"2+ vacancy energy at start: {charged1:.4f} eV")
print(f"2+ vacancy energy at end: {charged2:.4f} eV")
print(f"2+ change with moving Fermi level: {charged2 - charged1:.4f} eV")
print("no test failed")
```

Running it gives:

```
temperature: 1000 K
Boltzmann constant: 8.617333e-05 eV/K
kT: 0.086173 eV
starting O2 pressure: 1.0e-06 eV/A^3
final O2 pressure: 1.0e-18 eV/A^3
starting pressure / standard atmosphere: 1.58
ln(p2/p1): -27.6310
change of O2 chemical potential: -2.3811 eV
change of vacancy formation energy: -1.1905 eV
same change in atomic units: -0.04375 hartree
lowering per decade of pressure: 0.0992 eV
change from explicit box levels: -1.1905 eV
closed system, four decades, vacancy odds ratio: 99.995
closed system, four decades, energy change: -0.3968 eV
model second virial coefficient: 100 A^3
virial addition to the lowering: 5.0e-05 eV
neutral vacancy energy at start: 4.00 eV
neutral vacancy energy at end: 2.8095 eV
neutral vacancy site fraction at start: 6.932e-21
neutral vacancy site fraction at end: 6.932e-15
ratio of site fractions: 1.0000e+06
model band gap: 6.0 eV
model band-edge density, each band: 1.0e-04 A^-3
model oxygen site density: 0.05 A^-3
2+ vacancy energy, Fermi level at valence edge: -6.0 eV
self-consistent Fermi level at start: 4.1984 eV
self-consistent Fermi level at end: 4.5953 eV
2+ vacancy energy at start: 2.3968 eV
2+ vacancy energy at end: 2.0000 eV
2+ change with moving Fermi level: -0.3968 eV
no test failed
```
